# Why Gamma-X Mixing in GaAs/AlAs Follows AlAs Monolayer Parity: test program

```python
"""Gamma-X mixing in a (001) GaAs/AlAs superlattice: parity of the AlAs layer.

Result under test: at superlattice wavevector q=0 the lowest Gamma and X_z
states couple for an even number M of AlAs monolayers and not for odd M,
because the two interface amplitudes add or cancel.
Model: one orbital per As plane; each cation plane is a bond between As planes.
N, M: GaAs and AlAs monolayers per period; phase = q * period.
f, g: Gamma and X envelopes; the X state is (-1)^n g(n).
V: matrix element of the full Hamiltonian between the two valley states.
Energies are in eV inside the program.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

b_nm = 0.283                         # monolayer thickness
gamma_gaas, gamma_alas = 0.0, 1.0    # Gamma edges
x_gaas = 0.5                         # GaAs X edge
mass_gamma, mass_x = 0.067, 0.8      # GaAs Gamma mass, AlAs X mass
target_nm = 3.5                      # chosen crossing width for M = 10
unit = const.hbar**2 / (const.m_e * (b_nm * 1e-9)**2) / const.e
curv_gamma, curv_x = unit / mass_gamma, unit / mass_x


def chain_parameters(x_alas):
    """Site energy and hops from band edges and curvatures."""
    odd_g = (gamma_gaas - x_gaas) / 4
    odd_a = (gamma_alas - x_alas) / 4
    t2 = (-2*odd_g + 2*odd_a - curv_gamma - curv_x) / 16
    t3 = (-2*odd_g - 2*odd_a - curv_gamma + curv_x) / 32
    site_g = (gamma_gaas + x_gaas) / 2 - 2*t2
    site_a = (gamma_alas + x_alas) / 2 - 2*t2
    return site_g, site_a - site_g, odd_g - t3, odd_a - odd_g, t2, t3


def hamiltonian(comp, x_alas, phase=0.0, on_cations=False):
    """comp[i]: Al content of bond (i,i+1), or of site i if on_cations."""
    e, de, t1, dt, t2, t3 = chain_parameters(x_alas)
    size = len(comp)
    if on_cations:
        site_c, bond_c = comp, (comp + np.roll(comp, -1)) / 2
    else:
        site_c, bond_c = (comp + np.roll(comp, 1)) / 2, comp
    h = np.diag(e + de*site_c).astype(complex)
    for i in range(size):
        for step, hop in ((1, t1 + dt*bond_c[i]), (2, t2), (3, t3)):
            j = (i + step) % size
            factor = np.exp(1j*phase) if i + step >= size else 1.0
            h[i, j] += hop * factor
            h[j, i] += hop * np.conj(factor)
    return h


def layer(n_ga, m_al):
    comp = np.zeros(n_ga + m_al)
    comp[n_ga//2:n_ga//2 + m_al] = 1.0
    return comp


def valleys(h, phase=0.0):
    """Diagonalize H inside each valley; return levels, states, coupling."""
    size = len(h)
    k = (2*np.pi*np.arange(size) + phase) / size
    k = (k + np.pi) % (2*np.pi) - np.pi
    waves = np.exp(1j*np.outer(np.arange(size), k)) / np.sqrt(size)
    near_gamma = np.abs(k) <= np.pi/2 + 1e-9
    out = []
    for basis in (waves[:, near_gamma], waves[:, ~near_gamma]):
        ev, vec = np.linalg.eigh(basis.conj().T @ h @ basis)
        out += [ev, basis @ vec]
    eg, ug, ex, ux = out
    return eg, ug, ex, ux, ug.conj().T @ h @ ux


def coupling(n_ga, m_al, x_alas, phase=0.0, sub=0, on_cations=False):
    h = hamiltonian(layer(n_ga, m_al), x_alas, phase, on_cations)
    return abs(valleys(h, phase)[4][0, sub])


def detuning(n_ga, m_al, x_alas):
    """Gamma minus X level, with second-order shifts from other subbands."""
    eg, _, ex, _, v = valleys(hamiltonian(layer(n_ga, m_al), x_alas))
    shift_g = np.sum(np.abs(v[0, 1:])**2 / (eg[0] - ex[1:]))
    shift_x = np.sum(np.abs(v[1:, 0])**2 / (ex[0] - eg[1:]))
    return eg[0] + shift_g - ex[0] - shift_x


def full_gap(n_ga, m_al, x_alas):
    ev = np.linalg.eigvalsh(hamiltonian(layer(n_ga, m_al), x_alas))
    return ev[1] - ev[0]


def real_state(u):
    top = u[np.argmax(np.abs(u))]
    u = u * np.conj(top) / abs(top)
    assert np.max(np.abs(u.imag)) < 1e-8
    return u.real


def interface_parts(n_ga, m_al, x_alas):
    """Coupling, its sum over Al planes, edge amplitudes, leading edge term."""
    h = hamiltonian(layer(n_ga, m_al), x_alas)
    _, ug, _, ux, _ = valleys(h)
    f, psi_x = real_state(ug[:, 0]), real_state(ux[:, 0])
    start = n_ga // 2
    sites = np.arange(start, start + m_al + 1)
    sign = (-1.0)**np.arange(m_al + 1)
    fl, gl = f[sites], sign * psi_x[sites]
    w = -0.5*((x_alas - x_gaas)*np.diff(fl)*(gl[1:] + gl[:-1])/2
              + (gamma_alas - gamma_gaas)*(fl[1:] + fl[:-1])/2*np.diff(gl))
    euler = np.array([7/8, -1/2, 1/8])
    left = euler @ w[:3]
    right = (-1)**(m_al - 1) * (euler @ w[::-1][:3])
    return (f @ h @ psi_x).real, np.sum(sign[:-1]*w), left, right, w[0]/2


# Calibrate the AlAs X edge so the interpolated crossing is at the target.
fraction = target_nm/b_nm - 12
assert 0 < fraction < 1
x_alas = brentq(lambda x: (1 - fraction)*detuning(12, 10, x)
                + fraction*detuning(13, 10, x), 0.10, 0.28)

# Bulk edges and masses from diagonalized uniform rings.
ring = 400
for comp, edge, mass in ((np.zeros(ring), gamma_gaas, mass_gamma),
                         (np.ones(ring), x_alas, mass_x)):
    ev = np.linalg.eigvalsh(hamiltonian(comp, x_alas))
    found = unit*(2*np.pi/ring)**2 / (2*(ev[1] - ev[0]))
    assert abs(ev[0] - edge) < 1e-8 and abs(found/mass - 1) < 0.01

# Parity rule, its reversal for the second X subband, and the control in
# which the orbitals sit on cation planes.
by_m = {m: coupling(12, m, x_alas) for m in range(6, 14)}
for m, v in by_m.items():
    second = coupling(12, m, x_alas, sub=1)
    cation = coupling(12, m, x_alas, on_cations=True)
    if m % 2 == 0:
        assert v > 5e-4 and second < 1e-9 and cation < 1e-9
    else:
        assert v < 1e-9 and second > 1e-4 and cation > 1e-4

# Dependence on superlattice wavevector and on GaAs parity.
v_even = by_m[10]
v_quarter = coupling(12, 10, x_alas, np.pi/2)
v_edge_even = coupling(12, 10, x_alas, np.pi)
v_edge_odd = coupling(12, 11, x_alas, np.pi)
assert abs(v_quarter/v_even/np.cos(np.pi/4) - 1) < 0.10
assert v_edge_even < 1e-9 and v_edge_odd > 5e-4
v_n13 = coupling(13, 10, x_alas)
assert abs(v_n13/v_even - 1) < 0.20

# The sum over Al planes is exact; three planes per edge nearly suffice.
parts = {m: interface_parts(12, m, x_alas) for m in (10, 11)}
for direct, summed, left, right, lead in parts.values():
    assert abs(direct - summed) < 1e-9
    assert abs(left) > 2e-4
assert abs((parts[10][2] + parts[10][3])/parts[10][0] - 1) < 0.15
assert abs(parts[11][2] + parts[11][3]) < 1e-9

# Grading with weights (1,2,1)/4 removes the alternating Fourier component
# exactly; other symmetric three-plane weights generally leave part of it.
comp = layer(12, 10)
graded = comp/2 + (np.roll(comp, 1) + np.roll(comp, -1))/4
v_graded = abs(valleys(hamiltonian(graded, x_alas))[4][0, 0])
assert v_graded < 0.5*v_even

# Splitting against GaAs width: full chain and two-level formula.
rows = []
for n in range(10, 16):
    d = detuning(n, 10, x_alas)
    two_level = np.hypot(d, 2*coupling(n, 10, x_alas))
    full = full_gap(n, 10, x_alas)
    assert abs(full - two_level) < 0.002  # higher-order subband mixing
    rows.append((n, n*b_nm, d, full, two_level))

# Continuous anticrossing at N=12: tune the AlAs X edge.
tuned = {}
for m in (10, 11):
    x_res = brentq(lambda x: detuning(12, m, x), 0.10, 0.28)
    best = minimize_scalar(lambda x: full_gap(12, m, x), method="bounded",
                           bounds=(x_res - 0.04, x_res + 0.04),
                           options={"xatol": 1e-10})
    tuned[m] = (best.x, best.fun, 2*coupling(12, m, best.x))
assert abs(tuned[10][1]/tuned[10][2] - 1) < 0.15  # third-order mixing
assert tuned[11][1] < 1e-6

site, dsite, hop1, dhop1, hop2, hop3 = chain_parameters(x_alas)
eg, _, ex, _, _ = valleys(hamiltonian(layer(12, 10), x_alas))
print(f"monolayer b = {b_nm} nm; target crossing = {target_nm} nm")
print(f"Gamma edges GaAs, AlAs = {gamma_gaas}, {gamma_alas} eV")
print(f"X edges GaAs, AlAs (calibrated) = {x_gaas}, {x_alas:.4f} eV")
print(f"masses: Gamma GaAs {mass_gamma}, X AlAs {mass_x} m_e")
print(f"GaAs site energy, t1 = {site:.4f}, {hop1:.4f} eV")
print(f"AlAs minus GaAs: site, t1 = {dsite:.4f}, {dhop1:.4f} eV")
print(f"common t2, t3 = {hop2:.4f}, {hop3:.4f} eV")
print(f"N=12 M=10 valley levels Gamma, X = {eg[0]:.4f}, {ex[0]:.4f} eV")
print("coupling |V| at q=0, N=12:")
for m, v in by_m.items():
    print(f"  M={m:2d}: {1e3*v:.3f} meV")
for m, (direct, summed, left, right, lead) in parts.items():
    print(f"M={m} left, right edge = {1e3*left:+.3f}, {1e3*right:+.3f} meV")
    print(f"  V direct = {1e3*direct:+.3f} meV; left w/2 = {1e3*lead:+.3f} meV")
print(f"M=10 |V| at qd=pi/2 = {1e3*v_quarter:.3f} meV")
print(f"|V| at qd=pi: M=10 {1e3*v_edge_even:.3f}, M=11 {1e3*v_edge_odd:.3f} meV")
print(f"N=13 M=10 |V| = {1e3*v_n13:.3f} meV")
print(f"second X subband, M=10, 11: {1e3*coupling(12, 10, x_alas, sub=1):.3f},"
      f" {1e3*coupling(12, 11, x_alas, sub=1):.3f} meV")
print(f"cation-plane orbitals, M=10, 11: "
      f"{1e3*coupling(12, 10, x_alas, on_cations=True):.3f}, "
      f"{1e3*coupling(12, 11, x_alas, on_cations=True):.3f} meV")
print(f"graded interfaces, M=10: |V| = {1e3*v_graded:.3f} meV")
print("M=10: N, width nm, detuning, full gap, two-level gap (meV)")
for n, width, d, full, two_level in rows:
    print(f"  {n} {width:.3f} {1e3*d:+.2f} {1e3*full:.2f} {1e3*two_level:.2f}")
for m, (x_best, gap, twice_v) in tuned.items():
    print(f"N=12 M={m}: X edge at minimum = {x_best:.4f} eV")
    print(f"  minimum gap = {1e3*gap:.3f} meV; 2|V| = {1e3*twice_v:.3f} meV")
print("done: every assertion held")
```

Running it gives:

```
monolayer b = 0.283 nm; target crossing = 3.5 nm
Gamma edges GaAs, AlAs = 0.0, 1.0 eV
X edges GaAs, AlAs (calibrated) = 0.5, 0.1628 eV
masses: Gamma GaAs 0.067, X AlAs 0.8 m_e
GaAs site energy, t1 = 2.0902, 0.2869 eV
AlAs minus GaAs: site, t1 = 0.3314, 0.3343 eV
common t2, t3 = -0.9201, -0.4119 eV
N=12 M=10 valley levels Gamma, X = 0.2121, 0.2038 eV
coupling |V| at q=0, N=12:
  M= 6: 11.029 meV
  M= 7: 0.000 meV
  M= 8: 8.932 meV
  M= 9: 0.000 meV
  M=10: 7.265 meV
  M=11: 0.000 meV
  M=12: 5.992 meV
  M=13: 0.000 meV
M=10 left, right edge = +3.690, +3.690 meV
  V direct = +7.265 meV; left w/2 = +3.179 meV
M=11 left, right edge = -3.369, +3.369 meV
  V direct = -0.000 meV; left w/2 = -2.924 meV
M=10 |V| at qd=pi/2 = 5.305 meV
|V| at qd=pi: M=10 0.000, M=11 6.492 meV
N=13 M=10 |V| = 6.739 meV
second X subband, M=10, 11: 0.000, 8.901 meV
cation-plane orbitals, M=10, 11: 0.000, 7.006 meV
graded interfaces, M=10: |V| = 0.400 meV
M=10: N, width nm, detuning, full gap, two-level gap (meV)
  10 2.830 +60.11 62.48 62.47
  11 3.113 +31.77 35.40 35.40
  12 3.396 +7.66 16.45 16.43
  13 3.679 -13.19 18.89 18.86
  14 3.962 -31.04 33.50 33.49
  15 4.245 -46.65 48.11 48.11
N=12 M=10: X edge at minimum = 0.1710 eV
  minimum gap = 14.447 meV; 2|V| = 14.421 meV
N=12 M=11: X edge at minimum = 0.1787 eV
  minimum gap = 0.000 meV; 2|V| = 0.000 meV
done: every assertion held
```
